\textbf{Student:} I don't believe a bare interface can hold a wave. What would hold it there?

\textbf{Lecturer:} Two amplitudes are enough to decide. Put a dielectric, $\varepsilon_d>0$, at $z>0$ and a metal, $\varepsilon_m$, at $z<0$. Both are local, isotropic, lossless and nonmagnetic; permittivities are relative. For a TM wave with factor $e^{i(kx-\omega t)}$ and $k,\omega>0$, take $H_y=A_d e^{-\kappa_d z}$ above and $A_m e^{\kappa_m z}$ below, where $\kappa_j^2=k^2-\varepsilon_j\omega^2/c^2$ and binding means $\kappa_j>0$. Continuity of $H_y$ and of $E_x\propto\varepsilon^{-1}\partial_z H_y$ gives
\begin{equation}
\begin{pmatrix}1&-1\\ \kappa_d/\varepsilon_d&\kappa_m/\varepsilon_m\end{pmatrix}
\begin{pmatrix}A_d\\A_m\end{pmatrix}=0
\;\Rightarrow\;
\frac{\kappa_d}{\varepsilon_d}+\frac{\kappa_m}{\varepsilon_m}=0 .
\end{equation}
So $\varepsilon_m$ must be negative.

\textbf{Student:} Why not TE?

\textbf{Lecturer:} There $E_y$ and $\partial_z E_y$ are continuous, so the determinant is $\kappa_d+\kappa_m$. It is positive, and both amplitudes vanish.

\textbf{Student:} To get $k$ you'll square the TM condition. That can invent solutions.

\textbf{Lecturer:} Then we check. Squaring and dividing by $\varepsilon_m-\varepsilon_d\neq0$ gives
\begin{equation}
k=\frac{\omega}{c}\sqrt{\frac{\varepsilon_m\varepsilon_d}{\varepsilon_m+\varepsilon_d}},\qquad
\kappa_j=\frac{\omega}{c}\,\frac{|\varepsilon_j|}{\sqrt{-(\varepsilon_m+\varepsilon_d)}} .
\end{equation}
Real $\kappa_j$ require $\varepsilon_m<-\varepsilon_d$. Then $\kappa_d/\varepsilon_d=-\kappa_m/\varepsilon_m$, so the unsquared condition holds.

\textbf{Student:} Numbers, please.

\textbf{Lecturer:} Take a model metal under a model oxide, at vacuum wavelength 800 nm. Let the metal be Drude, $\varepsilon_m=\varepsilon_\infty-\omega_p^2/\omega^2$, with assumed $\varepsilon_\infty=$ 4, $\hbar\omega_p=$ 8 eV and $\varepsilon_d=$ 2. Then $\varepsilon_m=$ −22.6, which is below $-\varepsilon_d$. The general formula gives $ck/\omega=$ 1.481; the zero of the determinant, found numerically, is 1.481. The plasmon wavelength $2\pi/k$ is 540 nm, and the field amplitude falls by a factor $e$ over 289 nm in the oxide and 25.5 nm in the metal.

\textbf{Student:} That fixes $\omega$. If I fix $k$ instead, the Drude term gives me two frequencies.

\textbf{Lecturer:} Yes. With $X=\omega^2/\omega_p^2$, $Y=c^2k^2/\omega_p^2$ and $S=\varepsilon_\infty+\varepsilon_d$, where $\varepsilon_\infty>0$,
\begin{equation}
P(X)=\varepsilon_d\varepsilon_\infty X^2-(\varepsilon_d+SY)X+Y=0 .
\end{equation}
Now $P(1/S)=-\varepsilon_d^2/S^2$ and $P(1/\varepsilon_\infty)=-\varepsilon_dY/\varepsilon_\infty$. Both are negative, so both points lie between the roots. The upper root has $X>1/\varepsilon_\infty$, hence $\varepsilon_m>0$: unbound. The lower has $X<1/S$, hence $\varepsilon_m<-\varepsilon_d$: bound. It is
\begin{equation}
X=\frac{2Y}{\varepsilon_d+SY+\sqrt{(\varepsilon_d+SY)^2-4\varepsilon_d\varepsilon_\infty Y}} .
\end{equation}

\textbf{Student:} So does $\omega$ keep climbing with $k$?

\textbf{Lecturer:} It stays below a ceiling. As $Y\to\infty$, $X\to1/S$, so
\begin{equation}
\omega\to\omega_s=\frac{\omega_p}{\sqrt{\varepsilon_\infty+\varepsilon_d}} .
\end{equation}
In our model $\hbar\omega_s=$ 3.266 eV. At $ck/\omega_p=$ 10 the closed form gives $\hbar\omega=$ 3.264 eV, just below it.

\textbf{Student:} I learned $\omega_p/\sqrt2$.

\textbf{Lecturer:} That needs $\varepsilon_\infty+\varepsilon_d=2$. Against vacuum, where $\varepsilon_d=1$, this means $\varepsilon_\infty=1$. For $\varepsilon_\infty\neq1$ against vacuum, the limit is $\omega_p/\sqrt{\varepsilon_\infty+1}$.